**Orbital dependence and size consistency of Epstein-Nesbet second order for two distant H2 molecules**

The program compares determinant-based EN2, $-\sum_D H_{0D}^2/(H_{DD}-H_{00})$, with MP2 for H2 and its side-by-side dimer at distance $R$, at RHF/STO-3G with a bond length of 0.74 Å. With $\sigma_g=1$ and $\sigma_u=2$ it defines $a=2(\varepsilon_2-\varepsilon_1)$, $K=(12|12)$ and $S=J_{11}+J_{22}-4J_{12}+2K$, and it evaluates the defining sums from the diagonal of $H$ and the vector $H|0\rangle$ in the full determinant space. It asserts that MP2 is unchanged by orbital rotations and additive, that EN2 is $-2K^2/(a+S)$ for localized and $-2K^2/(a+S/2-1/R)$ for delocalized orbitals, that a general formula holds for random rotations, and that $N=1,2,4$ noninteracting molecules with uniformly spread orbitals give $-K^2/(a+S/N)$ per molecule. It also asserts that the effective power of $R$ between 10 and 20 Å lies between $-6.5$ and $-4.5$ for the localized remainder and within 0.05 of $-1$ for the delocalized tail, that the normalized vector along $QH|0\rangle$ has excitation energy $a+S$, that full CI is additive, and that symmetry-adapted RHF orbitals are the delocalized ones. At infinite separation the output shows EN2 $=-1.1315$ eV (localized, twice the monomer) against $-0.8763$ eV (delocalized), a difference of 0.2552 eV, while MP2 is $-0.7150$ eV in both cases, and the delocalized result has a tail of $-0.2274$ eV Å$/R$. In 6-31G the delocalized error is 0.2290 eV, and a two-determinant reference on each molecule is non-additive by 0.00460 eV even with localized orbitals, in agreement with the asserted product-state formula.

## Numerical check

```python
# Size consistency of determinant-based Epstein-Nesbet second order (EN2) versus MP2.
# Definition: EN2 = -sum_D H_0D^2/(H_DD-H_00); MP2 uses orbital-energy denominators.
# Minimal-basis H2: orbitals 1,2; a=2(e2-e1), K=(12|12), S=J11+J22-4*J12+2*K.
# Claims for two H2 at distance R (atomic units):
#   MP2 = -2K^2/a for any rotation among occupied and among virtual orbitals,
#   EN2(localized) = -2K^2/(a+S) (additive), EN2(delocalized) = -2K^2/(a+S/2-1/R),
#   N molecules at R=inf, uniformly spread orbitals: EN2/N = -K^2/(a+S/N),
#   multi-determinant reference: EN2 not additive even with localized orbitals.
# Definition side: determinant-space diagonal H_DD and vector H|0> from PySCF FCI code.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.linalg import block_diag, hadamard
from pyscf import gto, scf, mp, fci
from pyscf.fci import cistring
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]*1e10
ds = fci.direct_spin1
BOND = 0.74  # angstrom, chosen

def build(basis, R=None, sym=False):
    z = BOND/BOHR/2
    xs = [0.0] if R is None else [0.0, R/BOHR]
    atoms = [('H', (x, 0.0, s*z)) for x in xs for s in (-1, 1)]
    return gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0, symmetry=sym)
def rhf(mol):
    mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel(); assert mf.converged
    return mf
def rot(h, g, C):
    g2 = np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, C, C, C, C, optimize=True)
    return np.ascontiguousarray(C.T@h@C), np.ascontiguousarray(g2)
def ints(mol, C):
    return rot(mol.intor('int1e_kin')+mol.intor('int1e_nuc'), mol.intor('int2e'), C)
def operator(h, g, no):
    n = len(h); na = cistring.num_strings(n, no)
    h2 = ds.absorb_h1e(h, g, n, (no, no), 0.5)
    act = lambda v: np.asarray(ds.contract_2e(h2, np.ascontiguousarray(v.reshape(na, na)), n, (no, no))).ravel()
    return np.asarray(ds.make_hdiag(h, g, n, (no, no))).ravel(), act
def second(h, g, no):
    n = len(h); hd, act = operator(h, g, no)
    v = np.zeros(hd.size); v[0] = 1; s = act(v)
    assert abs(s[0]-hd[0]) < 1e-10
    f = h+2*np.einsum('pqii->pq', g[:, :, :no, :no])-np.einsum('piiq->pq', g[:, :no, :no, :])
    assert abs(f-np.diag(np.diag(f))).max() < 1e-6      # Fock matrix stays diagonal
    st = np.asarray(cistring.make_strings(range(n), no))
    e1 = ((st[:, None] >> np.arange(n)) & 1)@np.diag(f)
    h0 = (e1[:, None]+e1[None, :]).ravel()
    c, d = s[1:], hd[1:]-hd[0]
    w = s.copy(); w[0] = 0; w /= np.linalg.norm(w)
    return dict(en=-(c**2/d).sum(), mp=-(c**2/(h0[1:]-h0[0])).sum(), c=c, d=d, contr=w@act(w)-hd[0], e0=hd[0])
def dimer_local(basis, R, Cm):   # orbital order: 1A,1B,2A,2B,...
    n = len(Cm); C = block_diag(Cm, Cm)[:, [k+n*m for k in range(n) for m in (0, 1)]]
    return ints(build(basis, R), C)
def turn(t):
    return np.array([[np.cos(t), np.sin(t)], [-np.sin(t), np.cos(t)]])
def ev(label, x, nd=4): print(f"{label} = {x*EV:.{nd}f} eV")

m1 = build('sto-3g'); f1 = rhf(m1); Cm = f1.mo_coeff; hm, gm = ints(m1, Cm)
e1, e2 = f1.mo_energy
J11, J22, J12, K = gm[0, 0, 0, 0], gm[1, 1, 1, 1], gm[0, 0, 1, 1], gm[0, 1, 0, 1]
a = 2*(e2-e1); S = J11+J22-4*J12+2*K
mono = second(hm, gm, 1)
fci1 = ds.kernel(hm, gm, 2, (1, 1))[0]-mono['e0']
assert abs(mono['en']+K*K/(a+S)) < 1e-10 and abs(mono['mp']+K*K/a) < 1e-10
assert abs(mono['mp']-mp.MP2(f1).kernel()[0]) < 1e-9
assert abs(fci1-((a+S)/2-np.sqrt((a+S)**2/4+K*K))) < 1e-10
print(f"H2 RHF/STO-3G, bond = {BOND} angstrom; 1 hartree = {EV:.4f} eV; 1 bohr = {BOHR:.5f} angstrom")
print(f"e1 = {e1*EV:.4f} eV, e2 = {e2*EV:.4f} eV, K = {K*EV:.4f} eV, K^2 = {(K*EV)**2:.4f} eV^2")
print(f"J11 = {J11*EV:.4f} eV, J22 = {J22*EV:.4f} eV, J12 = {J12*EV:.4f} eV")
print(f"a = {a*EV:.4f} eV, S = {S*EV:.4f} eV, a+S = {(a+S)*EV:.4f} eV, a+S/2 = {(a+S/2)*EV:.4f} eV")
print(f"monomer: MP2 = {mono['mp']*EV:.4f} eV, EN2 = {mono['en']*EV:.4f} eV, FCI corr = {fci1*EV:.4f} eV")
print(f"2 x monomer: MP2 = {2*mono['mp']*EV:.4f} eV, EN2 = {2*mono['en']*EV:.4f} eV, FCI = {2*fci1*EV:.4f} eV")

def direct_sum(N):               # N molecules with no interaction (R = infinity)
    h = np.zeros((2*N,)*2); g = np.zeros((2*N,)*4)
    for m in range(N):
        i = [m, N+m]; h[np.ix_(i, i)] = hm; g[np.ix_(i, i, i, i)] = gm
    return h, g
def formula(U, V, invR=0.0):     # EN2 for rotated orbitals from monomer integrals only
    p, q, w = (U**2)@(U**2).T, (V**2)@(V**2).T, (U**2)@(V**2).T
    g = K*np.einsum('im,am,jm,bm->iajb', U, V, U, V)
    P, Q = p[:, None, :, None], q[None, :, None, :]
    Wd = w[:, :, None, None]+w[None, None, :, :]
    Wx = w[:, None, None, :]+w.T[None, :, :, None]
    D = a+J11*P+J22*Q-(J12-K)*Wd-J12*Wx+invR*((1-P)+(1-Q)-(2-Wd)-(2-Wx))
    return -(g**2/D).sum()
run = lambda hg, U, V: second(*rot(*hg, block_diag(U.T, V.T)), len(U))
I2, H2 = np.eye(2), hadamard(2)/np.sqrt(2)

inf = direct_sum(2); loc, dl = run(inf, I2, I2), run(inf, H2, H2)
for r, n, c, d, name in ((loc, 2, K, a+S, 'localized'), (dl, 8, K/2, a+S/2, 'delocalized')):
    k = abs(r['c']) > 1e-9
    assert k.sum() == n and np.allclose(abs(r['c'][k]), c, atol=1e-10) and np.allclose(r['d'][k], d, atol=1e-10)
    assert abs(r['mp']-2*mono['mp']) < 1e-10 and abs(r['contr']-(a+S)) < 1e-10
    print(f"R=inf {name}: {k.sum()} determinants, |coupling| = {abs(r['c'][k]).mean()*EV:.4f} eV, denominator = {r['d'][k].mean()*EV:.4f} eV")
    print(f"R=inf {name}: EN2 = {r['en']*EV:.4f} eV = {r['en']:.6f} hartree, MP2 = {r['mp']*EV:.4f} eV")
err = dl['en']-2*mono['en']
assert abs(loc['en']-2*mono['en']) < 1e-10 and abs(err+K*K*S/((a+S)*(a+S/2))) < 1e-10 and err > 1e-3
print(f"R=inf delocalized EN2 error = {err*EV:.4f} eV = {err:.6f} hartree = {-100*err/(2*mono['en']):.1f} % of 2 x monomer")
ev("R=inf <v|H|v>-H00 (delocalized)", dl['contr'])
ev("R=inf off-diagonal part of it", dl['contr']-dl['d'][abs(dl['c']) > 1e-9].mean())
mix = run(inf, I2, H2)
assert abs(mix['en']+2*K*K/(a+J11+J22/2-2*J12+K)) < 1e-10 and abs(mix['en']-loc['en']) > 1e-3
ev("R=inf occupied local, virtual delocalized: denominator", mix['d'][abs(mix['c']) > 1e-9].mean())
ev("R=inf occupied local, virtual delocalized: EN2", mix['en'])
for deg in (0, 15, 30, 45):
    U = turn(np.radians(deg)); r = run(inf, U, U)
    assert abs(r['en']-formula(U, U)) < 1e-10
    ev(f"R=inf both spaces rotated by {deg} degree: EN2", r['en'])
rng = np.random.default_rng(1)
for N in (2, 3, 3):
    U, V = (np.linalg.qr(rng.normal(size=(N, N)))[0] for _ in range(2))
    r = run(direct_sum(N), U, V)
    assert abs(r['en']-formula(U, V)) < 1e-10 and abs(r['mp']-N*mono['mp']) < 1e-10
for N in (1, 2, 4):
    U = hadamard(N)/np.sqrt(N); r = run(direct_sum(N), U, U)
    assert (abs(r['c']) > 1e-9).sum() == N**3 and abs(r['en']/N+K*K/(a+S/N)) < 1e-10
    ev(f"R=inf N = {N} uniformly spread: EN2 per molecule", r['en']/N)

rem, tail = {}, {}
for R in (10.0, 20.0, 100.0):
    hg = dimer_local('sto-3g', R, Cm); Rb = R/BOHR
    tol = 0.5/Rb**3              # neglected dipole and quadrupole terms are O(R^-3)
    l, d = run(hg, I2, I2), run(hg, H2, H2)
    assert abs(d['en']+2*K*K/(a+S/2-1/Rb)) < tol and abs(d['mp']-l['mp']) < 1e-10
    assert abs(d['contr']-(a+S)) < 1e-4
    U, V = turn(0.4), turn(1.1)
    assert abs(run(hg, U, V)['en']-formula(U, V, 1/Rb)) < tol
    rem[R], tail[R] = l['en']-2*mono['en'], d['en']-dl['en']
    print(f"R = {R:.0f} angstrom: 1/R = {EV/Rb:.4f} eV, EN2 deloc = {d['en']*EV:.4f} eV, formula = {-2*K*K/(a+S/2-1/Rb)*EV:.4f} eV")
    print(f"   EN2 loc - 2 mono = {rem[R]*EV:.2e} eV, EN2 deloc(R)-deloc(inf) = {tail[R]*EV:.5f} eV")
sl, sd = (np.log(x[20.0]/x[10.0])/np.log(2) for x in (rem, tail))
assert -6.5 < sl < -4.5 and abs(sd+1) < 0.05 and abs(rem[100.0]) < 1e-10
print(f"power of R between 10 and 20 angstrom: localized {sl:.2f}, delocalized {sd:.2f}")
coef = -2*K*K/(a+S/2)**2
assert abs(tail[100.0]*100/BOHR/coef-1) < 5e-3
print(f"1/R tail coefficient = {coef*EV*BOHR:.4f} eV angstrom (numerical at 100: {tail[100.0]*100*EV:.4f})")
fci2 = ds.kernel(*rot(*hg, block_diag(H2, H2)), 4, (2, 2))[0]-d['e0']
assert abs(fci2-2*fci1) < 1e-8
ev("R = 100 angstrom dimer FCI corr (delocalized orbitals)", fci2)

md = build('sto-3g', 10.0, True); fd = rhf(md); C = fd.mo_coeff
C = np.hstack([C[:, fd.mo_occ > 0], C[:, fd.mo_occ == 0]])
pop = (C*(md.intor('int1e_ovlp')@C))[:2].sum(0); can = second(*ints(md, C), 2)
assert np.allclose(pop, 0.5, atol=1e-8) and abs(can['en']-dl['en']-tail[10.0]) < 1e-8
assert abs(can['mp']-mp.MP2(fd).kernel()[0]) < 1e-9
print(f"canonical D2h RHF, 10 angstrom: weight on A = {pop.min():.4f} to {pop.max():.4f}, EN2 = {can['en']*EV:.4f} eV, MP2 = {can['mp']*EV:.4f} eV")

mb = build('6-31g'); fb = rhf(mb); hb, gb = ints(mb, fb.mo_coeff); mo = second(hb, gb, 1)
hg = dimer_local('6-31g', 1000.0, fb.mo_coeff)
l = second(*hg, 2); d = second(*rot(*hg, block_diag(H2, H2, H2, H2)), 2)
assert abs(l['en']-2*mo['en']) < 1e-8 and abs(l['mp']-2*mo['mp']) < 1e-8 and abs(d['mp']-2*mo['mp']) < 1e-8
assert abs(d['en']-2*mo['en']) > 1e-3
print(f"6-31G, 1000 angstrom: 2 x mono MP2 = {2*mo['mp']*EV:.4f} eV, dimer MP2 = {d['mp']*EV:.4f} eV")
print(f"6-31G: 2 x mono EN2 = {2*mo['en']*EV:.4f} eV, loc = {l['en']*EV:.4f} eV, deloc = {d['en']*EV:.4f} eV")
ev("6-31G delocalized EN2 error", d['en']-2*mo['en'])

def multi(h, g, no, strings):    # EN2 on a CI vector of closed-shell reference determinants
    n = len(h); na = cistring.num_strings(n, no); hd, act = operator(h, g, no)
    idx = [int(cistring.str2addr(n, no, s))*(na+1) for s in strings]
    cols = []
    for i in idx:
        v = np.zeros(hd.size); v[i] = 1; cols.append(act(v))
    cols = np.array(cols); w, c = np.linalg.eigh(cols[:, idx]); s = c[:, 0]@cols
    ext = np.ones(hd.size, bool); ext[idx] = False
    return (s[ext]**2/(w[0]-hd[ext])).sum(), w[0], c[:, 0], s[ext], hd[ext], hd[idx]
E2m, EA, cI, sx, hx, hI = multi(hb, gb, 1, [0b1, 0b10])
E2d = multi(*hg, 2, [0b0011, 0b0110, 0b1001, 0b1100])[0]
pred = 2*sum(c*c*(sx**2/(EA-hx+EA-hi)).sum() for c, hi in zip(cI, hI))
assert abs(E2d-pred) < 1e-8 and E2d-2*E2m > 1e-5
print(f"6-31G two-determinant reference: weights {cI[0]**2:.5f}, {cI[1]**2:.5f}; H_II-E = {(hI[0]-EA)*EV:.4f}, {(hI[1]-EA)*EV:.4f} eV")
print(f"multireference EN2, localized: 2 x mono = {2*E2m*EV:.5f} eV, dimer = {E2d*EV:.5f} eV, error = {(E2d-2*E2m)*EV:.5f} eV")
print("OK")
```

Printed output:

```
H2 RHF/STO-3G, bond = 0.74 angstrom; 1 hartree = 27.2114 eV; 1 bohr = 0.52918 angstrom
e1 = -15.7433 eV, e2 = 18.2627 eV, K = 4.9310 eV, K^2 = 24.3146 eV^2
J11 = 18.3610 eV, J22 = 18.9841 eV, J12 = 18.0605 eV
a = 68.0120 eV, S = -25.0349 eV, a+S = 42.9770 eV, a+S/2 = 55.4945 eV
monomer: MP2 = -0.3575 eV, EN2 = -0.5658 eV, FCI corr = -0.5585 eV
2 x monomer: MP2 = -0.7150 eV, EN2 = -1.1315 eV, FCI = -1.1170 eV
R=inf localized: 2 determinants, |coupling| = 4.9310 eV, denominator = 42.9770 eV
R=inf localized: EN2 = -1.1315 eV = -0.041583 hartree, MP2 = -0.7150 eV
R=inf delocalized: 8 determinants, |coupling| = 2.4655 eV, denominator = 55.4945 eV
R=inf delocalized: EN2 = -0.8763 eV = -0.032203 hartree, MP2 = -0.7150 eV
R=inf delocalized EN2 error = 0.2552 eV = 0.009379 hartree = 22.6 % of 2 x monomer
R=inf <v|H|v>-H00 (delocalized) = 42.9770 eV
R=inf off-diagonal part of it = -12.5175 eV
R=inf occupied local, virtual delocalized: denominator = 64.6750 eV
R=inf occupied local, virtual delocalized: EN2 = -0.7519 eV
R=inf both spaces rotated by 0 degree: EN2 = -1.1315 eV
R=inf both spaces rotated by 15 degree: EN2 = -1.0169 eV
R=inf both spaces rotated by 30 degree: EN2 = -0.8969 eV
R=inf both spaces rotated by 45 degree: EN2 = -0.8763 eV
R=inf N = 1 uniformly spread: EN2 per molecule = -0.5658 eV
R=inf N = 2 uniformly spread: EN2 per molecule = -0.4381 eV
R=inf N = 4 uniformly spread: EN2 per molecule = -0.3937 eV
R = 10 angstrom: 1/R = 1.4400 eV, EN2 deloc = -0.8996 eV, formula = -0.8996 eV
   EN2 loc - 2 mono = -1.54e-06 eV, EN2 deloc(R)-deloc(inf) = -0.02329 eV
R = 20 angstrom: 1/R = 0.7200 eV, EN2 deloc = -0.8878 eV, formula = -0.8878 eV
   EN2 loc - 2 mono = -3.02e-08 eV, EN2 deloc(R)-deloc(inf) = -0.01151 eV
R = 100 angstrom: 1/R = 0.1440 eV, EN2 deloc = -0.8786 eV, formula = -0.8786 eV
   EN2 loc - 2 mono = -5.00e-12 eV, EN2 deloc(R)-deloc(inf) = -0.00228 eV
power of R between 10 and 20 angstrom: localized -5.67, delocalized -1.02
1/R tail coefficient = -0.2274 eV angstrom (numerical at 100: -0.2280)
R = 100 angstrom dimer FCI corr (delocalized orbitals) = -1.1170 eV
canonical D2h RHF, 10 angstrom: weight on A = 0.5000 to 0.5000, EN2 = -0.8996 eV, MP2 = -0.7150 eV
6-31G, 1000 angstrom: 2 x mono MP2 = -0.9459 eV, dimer MP2 = -0.9459 eV
6-31G: 2 x mono EN2 = -1.3366 eV, loc = -1.3366 eV, deloc = -1.1077 eV
6-31G delocalized EN2 error = 0.2290 eV
6-31G two-determinant reference: weights 0.99506, 0.00494; H_II-E = 0.1534, 30.8945 eV
multireference EN2, localized: 2 x mono = -1.08347 eV, dimer = -1.07887 eV, error = 0.00460 eV
OK
```
